# Missing even satellites of a superlattice with equally thick layers: test program

```python
"""Kinematic X-ray satellites of a superlattice with n monolayers A + n monolayers B.
Result under test: with equal monolayer thickness d and abrupt interfaces, the
structure factor of one period (length 2*n*d) vanishes at
q_m = 2*pi*(L/d + m/(2*n*d)) for every even m that is not a multiple of 2*n.
Symbols: q wave-vector transfer, L order of the average Bragg peak in units of
2*pi/d, N number of periods, eps relative strain (+eps in A, -eps in B).
Each monolayer has a cation plane (Ga in A, Al in B) and an As plane d/2 deeper.
Reference values come from direct sums over the atomic planes.
"""
import numpy as np
from scipy.constants import physical_constants

r_e = physical_constants["classical electron radius"][0] * 1e9  # nm
d, n, N, L = 0.283, 10, 20, 2          # nm, monolayers, periods, (004)
wavelength = 0.154                     # nm
f_Ga, f_Al, f_As = 20.0, 8.0, 22.0     # electrons, rough values near (004)
Z_Ga, Z_Al, Z_As = 31, 13, 33          # forward scattering, electrons
eps_real = -0.0014                     # rough: A is thinner than B
absorption_length = 25e3               # nm, rough
period = 2 * n * d
area = 2 * d**2                        # nm^2 per cation in a (001) plane


def q_sat(m, order=L, per=period):
    return 2 * np.pi * (order / d + m / per)


def layers(n_a, n_b):
    return np.r_[np.ones(n_a), np.zeros(n_b)]


def amplitude(q, c, periods=1, eps=0.0):
    """Direct sum over atomic planes; c is the Ga fraction of each monolayer."""
    c = np.tile(c, periods)
    step = d * (1 + eps * (2 * c - 1))
    top = np.cumsum(step) - step
    z = np.r_[top, top + step / 2]
    f = np.r_[c * f_Ga + (1 - c) * f_Al, f_As * np.ones(len(c))]
    return np.exp(1j * np.multiply.outer(q, z)) @ f


def monolayer_factors(q, eps=0.0):
    f_a = f_Ga + f_As * np.exp(0.5j * q * d * (1 + eps))
    f_b = f_Al + f_As * np.exp(0.5j * q * d * (1 - eps))
    return f_a, f_b


def reflectivity(q, c, periods, radius, length):
    """Plane-by-plane recursion with multiple scattering, refraction, absorption."""
    g = 4 * np.pi * radius / (area * q)
    sin_theta = q * wavelength / (4 * np.pi)
    hop = np.exp(1j * q * d / 2 - d / 2 / (length * sin_theta))
    R = 0j
    for x in np.tile(c, periods)[::-1]:
        cation = (x * f_Ga + (1 - x) * f_Al, x * Z_Ga + (1 - x) * Z_Al)
        for f, Z in ((f_As, Z_As), cation):
            below = R * hop
            phase = np.exp(-1j * g * Z)
            r = -1j * g * f * phase
            R = r + (1 - (g * f)**2) * phase**2 * below / (1 - r * below)
    return abs(R)**2


ideal = layers(n, n)
F0 = abs(amplitude(q_sat(0), ideal))
F1 = abs(amplitude(q_sat(1), ideal))

# Even satellites vanish, odd ones follow the contrast law, main peak is the sum
assert np.isclose(F0, n * (f_Ga + f_Al + 2 * f_As), rtol=1e-10)
for m in range(-2 * n + 1, 2 * n):
    F = abs(amplitude(q_sat(m), ideal))
    if m % 2:
        law = (f_Ga - f_Al) / abs(np.sin(np.pi * m / (2 * n)))
        assert np.isclose(F, law, rtol=1e-9)
    elif m:
        assert F < 1e-9 * F0
# The excluded even order m = 2n is another average Bragg peak and is not zero
assert abs(amplitude(q_sat(2 * n), ideal)) > 0.1 * F0

# Same zeros for arbitrary complex monolayer factors and other layer counts
rng = np.random.default_rng(3)
for k in (2, 3, 7, 16):
    for order in (1, 2, 3):
        for m in range(2, 2 * k, 2):
            fa, fb = rng.normal(size=2) + 1j * rng.normal(size=2)
            q = q_sat(m, order, 2 * k * d)
            f = np.r_[np.full(k, fa), np.full(k, fb)]
            total = np.sum(f * np.exp(1j * q * d * np.arange(2 * k)))
            assert abs(total) < 1e-10

# Closed form of the finite film at general q
q = q_sat(np.linspace(-3.87, 3.91, 57))
fa, fb = monolayer_factors(q)
phi = q * n * d
film = (abs(fa + fb * np.exp(1j * phi)) / abs(1 + np.exp(1j * phi))
        * abs(np.sin(N * phi)) / abs(np.sin(q * d / 2)))
assert np.allclose(film, abs(amplitude(q, ideal, N)), rtol=1e-7, atol=1e-6)

# Doubling the film: odd peak grows fourfold, even neighbourhood does not grow
growth = {}
for m in (1, 2):
    window = q_sat(np.linspace(m - 0.1, m + 0.1, 1601))
    peak = [np.max(abs(amplitude(window, ideal, p))**2) for p in (N, 2 * N)]
    growth[m] = peak[1] / peak[0]
assert abs(growth[1] - 4) < 0.1    # finite-film tails shift the maximum slightly
assert abs(growth[2] - 1) < 0.05   # fringe maxima sample a sloping envelope
near = q_sat(np.linspace(2, 2 + 1 / N, 801))
fringe = np.max(abs(amplitude(near, ideal, N)))
fa, fb = monolayer_factors(q_sat(2))
fringe_law = abs(fa + fb) / 2 / np.sin(np.pi * 2 / (2 * n))
assert abs(fringe / fringe_law - 1) < 0.03   # envelope varies across one fringe

# Unequal thickness
for n_a, n_b in ((11, 9), (5, 15), (7, 6)):
    P = n_a + n_b
    for m in range(1, P):
        F = abs(amplitude(q_sat(m, L, P * d), layers(n_a, n_b)))
        law = (f_Ga - f_Al) * abs(np.sin(np.pi * m * n_a / P) / np.sin(np.pi * m / P))
        assert np.isclose(F, law, rtol=1e-8, atol=1e-8)
F2_split = abs(amplitude(q_sat(2), layers(n + 1, n - 1)))

# Grading: the same symmetric A-B mixing at both interfaces keeps the zeros,
# mixing at only one interface breaks them
both = 0.5 * ideal + 0.25 * (np.roll(ideal, 1) + np.roll(ideal, -1))
one = ideal.copy()
one[n - 1:n + 1] = both[n - 1:n + 1]
for m in range(2, 2 * n, 2):
    assert abs(amplitude(q_sat(m), both)) < 1e-9 * F0
F2_graded = abs(amplitude(q_sat(2), one))
assert F2_graded > 1e-3 * F0

# Strain modulation: full even-order formula and its first-order limit
for eps in (eps_real, 0.01, 1e-6):
    for m in (-6, -4, -2, 2, 4, 6):
        q = q_sat(m)
        delta = q * n * d * eps
        fa, fb = monolayer_factors(q, eps)
        full = (1 - np.exp(1j * delta)) * (
            fa / (1 - np.exp(1j * q * d * (1 + eps)))
            - fb / (1 - np.exp(1j * q * d * (1 - eps))))
        direct = amplitude(q, ideal, 1, eps)
        assert abs(full - direct) < 1e-8
        if eps == 1e-6:
            first = abs(delta) * (f_Ga - f_Al) / (2 * abs(np.sin(np.pi * m / (2 * n))))
            assert abs(abs(direct) / first - 1) < 2e-3   # next order in eps
delta_real = q_sat(2) * n * d * eps_real
F2_first = abs(delta_real) * (f_Ga - f_Al) / (2 * np.sin(np.pi / n))
F2_strain = abs(amplitude(q_sat(2), ideal, 1, eps_real))
F0_strain = abs(amplitude(q_sat(0), ideal, 1, eps_real))

# Beyond single scattering; the weak-scattering limit must give the direct sum
weak = r_e * 1e-3
g = 4 * np.pi * weak / (area * q_sat(1))
weak_R = reflectivity(q_sat(1), ideal, N, weak, np.inf)
assert abs(weak_R / (g * abs(amplitude(q_sat(1), ideal, N)))**2 - 1) < 1e-3
R_dyn = [reflectivity(q_sat(m), ideal, N, r_e, absorption_length) for m in (0, 1, 2)]
R_kin = (4 * np.pi * r_e / (area * q_sat(0)) * N * F0)**2
assert abs(R_dyn[0] / R_kin - 1) < 0.05
fringe_ratio = (fringe / (N * F1))**2
assert R_dyn[2] / R_dyn[1] < 0.1 * fringe_ratio

print(f"monolayer thickness d = {d} nm; monolayers per layer n = {n}")
print(f"layer thickness = {n*d:.2f} nm; period = {period:.2f} nm")
print(f"periods N = {N}; film thickness = {N*period:.1f} nm")
print(f"wavelength = {wavelength} nm; average peak order L = {L}")
print(f"f(Ga), f(Al), f(As) = {f_Ga:.0f}, {f_Al:.0f}, {f_As:.0f} electrons")
print(f"strain modulation eps = {eps_real} (A: +eps, B: -eps)")
print(f"satellite spacing in q = {2*np.pi/period:.3f} nm^-1"
      f" = {100*d/(L*period):.2f} % of q_0")
print("m, q (nm^-1), 2theta (deg), |F| (electrons), I/I0 ideal, I/I0 strained")
for m in range(-4, 5):
    q = q_sat(m)
    two_theta = 2 * np.degrees(np.arcsin(q * wavelength / (4 * np.pi)))
    F = abs(amplitude(q, ideal))
    Fs = abs(amplitude(q, ideal, 1, eps_real))
    shown = F if F > 1e-9 * F0 else 0.0
    print(f"{m:+d}  {q:.3f}  {two_theta:.2f}  {shown:.2f}"
          f"  {(shown/F0)**2:.3e}  {(Fs/F0_strain)**2:.3e}")
largest = max(abs(amplitude(q_sat(m), ideal)) for m in range(2, 2 * n, 2))
print(f"largest even-order |F|, m = 2 to {2*n-2}: {largest:.1e} electrons (rounding)")
print(f"intensity growth when N doubles, near m = 1: {growth[1]:.3f}")
print(f"intensity growth when N doubles, near m = 2: {growth[2]:.3f}")
print(f"film amplitude at m = 1: {N*F1:.0f} electrons")
print(f"fringe amplitude beside m = 2: {fringe:.1f} electrons (law {fringe_law:.1f})")
print(f"strain phase delta at m = 2: {delta_real:.4f} rad")
print(f"strained |F| at m = 2: {F2_strain:.3f} electrons (first order {F2_first:.3f})")
print(f"strained film amplitude at m = 2: {N*F2_strain:.1f} electrons")
print(f"|F| at m = 2 for 11/9 split: {F2_split:.3f} electrons")
print(f"|F| at m = 2, one graded interface: {F2_graded:.3f} electrons")
print("Intensity at m = 2 over ideal intensity at m = 1:")
print(f"  strain modulation: {(F2_strain/F1)**2:.2e}")
print(f"  11/9 monolayer split: {(F2_split/F1)**2:.2e}")
print(f"  one graded interface: {(F2_graded/F1)**2:.2e}")
print(f"  finite-film fringe beside m = 2: {fringe_ratio:.2e}")
print("Multiple scattering, refraction and absorption together:")
print(f"  absorption length = {absorption_length/1e3:.0f} um (rough)")
print(f"  intensity at m = 2 over that at m = 1: {R_dyn[2]/R_dyn[1]:.2e}")
print(f"  main-peak reflectivity (s polarisation), kinematic: {100*R_kin:.4f} %")
print(f"  main-peak reflectivity (s polarisation), recursion at q_0: {100*R_dyn[0]:.4f} %")
print("all tests passed")
```

Running it gives:

```
monolayer thickness d = 0.283 nm; monolayers per layer n = 10
layer thickness = 2.83 nm; period = 5.66 nm
periods N = 20; film thickness = 113.2 nm
wavelength = 0.154 nm; average peak order L = 2
f(Ga), f(Al), f(As) = 20, 8, 22 electrons
strain modulation eps = -0.0014 (A: +eps, B: -eps)
satellite spacing in q = 1.110 nm^-1 = 2.50 % of q_0
m, q (nm^-1), 2theta (deg), |F| (electrons), I/I0 ideal, I/I0 strained
-4  39.964  58.65  0.00  0.000e+00  4.486e-06
-3  41.074  60.44  26.43  1.348e-03  1.116e-03
-2  42.184  62.26  0.00  0.000e+00  1.476e-05
-1  43.294  64.09  76.71  1.135e-02  5.245e-03
+0  44.404  65.94  720.00  1.000e+00  1.000e+00
+1  45.514  67.80  76.71  1.135e-02  2.040e-02
+2  46.624  69.69  0.00  0.000e+00  3.383e-05
+3  47.734  71.60  26.43  1.348e-03  1.637e-03
+4  48.845  73.54  0.00  0.000e+00  8.646e-06
largest even-order |F|, m = 2 to 18: 3.7e-12 electrons (rounding)
intensity growth when N doubles, near m = 1: 4.000
intensity growth when N doubles, near m = 2: 1.014
film amplitude at m = 1: 1534 electrons
fringe amplitude beside m = 2: 113.6 electrons (law 115.1)
strain phase delta at m = 2: -0.1847 rad
strained |F| at m = 2: 4.182 electrons (first order 3.587)
strained film amplitude at m = 2: 83.6 electrons
|F| at m = 2 for 11/9 split: 12.000 electrons
|F| at m = 2, one graded interface: 1.854 electrons
Intensity at m = 2 over ideal intensity at m = 1:
  strain modulation: 2.97e-03
  11/9 monolayer split: 2.45e-02
  one graded interface: 5.84e-04
  finite-film fringe beside m = 2: 5.48e-03
Multiple scattering, refraction and absorption together:
  absorption length = 25 um (rough)
  intensity at m = 2 over that at m = 1: 6.16e-05
  main-peak reflectivity (s polarisation), kinematic: 0.5140 %
  main-peak reflectivity (s polarisation), recursion at q_0: 0.5060 %
all tests passed
```
